# From Curie–von Schweidler current to permittivity and loss in DRAM capacitors: a program that tests the result

```python
"""
Result under test: a step-field relaxation current J = eps0*E0*A*t**(-n),
0 < n < 1, has the susceptibility (time factor exp(+i w t), chi = chi' - i chi'')
    chi(w) = A*Gamma(1-n)*(i w)**(n-1),   chi''/chi' = cot(n*pi/2).
A: response amplitude in s**(n-1); n: decay exponent; s = 1-n; w: angular frequency.
The permittivity is eps_c + chi', where eps_c is the constant that remains after
the pure power law is subtracted. An actual material has a limited spectrum of
relaxation times tau_min..tau_max, modelled here as a sum of Debye relaxators.
SI units inside; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import gamma

eps0, q, hbar = const.epsilon_0, const.e, const.hbar


def chi_formula(w, amplitude, n):
    return amplitude * gamma(1 - n) * (1j * w) ** (n - 1)


def transform_by_quadrature(w, n, t_end):
    """Integral of t**(-n) exp(-i w t) from 0 to t_end, from its definition."""
    s = 1 - n
    # u = t**s removes the singularity on 0 < t < 1
    c0 = quad(lambda u: np.cos(w * u ** (1 / s)) / s, 0, 1, epsabs=1e-11, limit=200)[0]
    s0 = quad(lambda u: np.sin(w * u ** (1 / s)) / s, 0, 1, epsabs=1e-11, limit=200)[0]
    options = dict(wvar=w, epsabs=1e-9, limit=300)
    if np.isinf(t_end):
        options["limlst"] = 200
    c1 = quad(lambda t: t ** (-n), 1, t_end, weight="cos", **options)[0]
    s1 = quad(lambda t: t ** (-n), 1, t_end, weight="sin", **options)[0]
    return (c0 + c1) - 1j * (s0 + s1)


# Transform, constant ratio and tail bound, against direct quadrature
worst_transform = 0.0
for n_test in (0.3, 0.6, 0.9):
    for w_test in (0.5, 2.0, 7.0):
        numeric = transform_by_quadrature(w_test, n_test, np.inf)
        formula = chi_formula(w_test, 1.0, n_test)
        worst_transform = max(worst_transform, abs(numeric / formula - 1))
        ratio_numeric = -numeric.imag / numeric.real
        assert abs(ratio_numeric * np.tan(n_test * np.pi / 2) - 1) < 1e-5
        t_cut = 40.0
        truncated = transform_by_quadrature(w_test, n_test, t_cut)
        assert abs(truncated - formula) <= 2 * t_cut ** (-n_test) / w_test
assert worst_transform < 1e-5

# Example inputs: rough typical values for a ZrO2-based DRAM capacitor at 85 C
thickness, voltage, eps_c, n = 6e-9, 0.5, 35.0, 0.9
j_relax_1s, j_leak = 4e-8 * 1e4, 1e-8 * 1e4          # A/m2
temperature = 273.15 + 85
tau_min, tau_max = 1e-12, 1e5
t_write, t_refresh = 10e-9, 64e-3
s = 1 - n
field = voltage / thickness
A = j_relax_1s / (eps0 * field)
ratio = 1 / np.tan(n * np.pi / 2)

# Band-limited Debye spectrum: strength per unit ln(tau)
ln_tau = np.linspace(np.log(tau_min), np.log(tau_max), 8001)
tau = np.exp(ln_tau)
strength = A * tau ** s / gamma(n)


def chi_debye(w):
    real = simpson(strength / (1 + (w * tau) ** 2), x=ln_tau)
    loss = simpson(strength * w * tau / (1 + (w * tau) ** 2), x=ln_tau)
    return real, loss


for t in (1e-8, 1e-4, 1.0):
    response = simpson(strength / tau * np.exp(-t / tau), x=ln_tau)
    assert abs(response / (A * t ** (-n)) - 1) < 2e-4

storage_deficit = A * tau_min ** s / (s * gamma(n))
eps_hf = eps_c + storage_deficit
frequencies = (1.0, 1e3, 1e6)
naive_ratios, slope_ratios = [], []
for f in frequencies:
    w = 2 * np.pi * f
    real, loss = chi_debye(w)
    ideal = chi_formula(w, A, n)
    assert abs(real + storage_deficit - ideal.real) < 1e-3 * ideal.real
    assert abs(loss + ideal.imag) < 1e-3 * loss
    h = 0.05
    slope = -(chi_debye(w * np.exp(h))[0] - chi_debye(w * np.exp(-h))[0]) / (2 * h)
    slope_ratios.append(loss / slope)
    naive_ratios.append(loss / real)
    assert abs(loss / slope / (np.tan(np.pi * s / 2) / s) - 1) < 1e-3
assert naive_ratios[2] > 1.1 * naive_ratios[1]   # wrong constant spoils the law

# Missing loss at the two ends of the spectrum, against ideal minus Debye loss
w_hi, w_lo = 2 * np.pi * 1e10, 2 * np.pi * 1e-3
missing_hi = -chi_formula(w_hi, A, n).imag - chi_debye(w_hi)[1]
missing_lo = -chi_formula(w_lo, A, n).imag - chi_debye(w_lo)[1]


def missing_loss(w):
    fast = A * w * tau_min ** (1 + s) / ((1 + s) * gamma(n))
    slow = A * tau_max ** (-n) / (n * w * gamma(n))
    return fast + slow


assert abs(missing_hi / missing_loss(w_hi) - 1) < 0.02
assert abs(missing_lo / missing_loss(w_lo) - 1) < 0.02

# Fall of storage over one decade against the near-n=1 rule
f_low, f_high = 1e3, 1e4
decade_fall = chi_debye(2 * np.pi * f_low)[0] - chi_debye(2 * np.pi * f_high)[0]
loss_mid = -chi_formula(2 * np.pi * np.sqrt(f_low * f_high), A, n).imag
decade_rule = 2 * np.log(10) / np.pi * loss_mid
assert abs(decade_rule / decade_fall - 1) < 0.02

# Steady leakage: corner frequency from the formula and from the Debye sum
leak_rate = j_leak / (eps0 * field)
w_corner = (leak_rate / (A * gamma(s) * np.sin(np.pi * s / 2))) ** (1 / n)
w_root = brentq(lambda w: chi_debye(w)[1] - leak_rate / w, 1e-3, 1e2)
assert abs(w_root / w_corner - 1) < 1e-3
t_equal = (j_relax_1s / j_leak) ** (1 / n)

# Charge absorbed at constant voltage, formula against the Debye sum
absorbed = eps0 * field * A * (t_refresh ** s - t_write ** s) / s
absorbed_debye = eps0 * field * simpson(
    strength * (np.exp(-t_write / tau) - np.exp(-t_refresh / tau)), x=ln_tau)
assert abs(absorbed / absorbed_debye - 1) < 1e-3
charge_write = eps0 * field * (eps_c + A * t_write ** s / s)

# Tunnelling and thermionic emission: WKB through a trapezoidal barrier
barrier, mass_ratio = 1.6, 0.3                       # eV, rough; no image force
mass = mass_ratio * const.m_e


def wkb_exponent(energy):
    high = np.maximum(barrier - energy, 0)
    low = np.maximum(barrier - voltage - energy, 0)
    scale = 4 * np.sqrt(2 * mass * q) * thickness / (3 * hbar * voltage)
    return scale * (high ** 1.5 - low ** 1.5)


action = quad(lambda x: 2 * np.sqrt(2 * mass * q * (barrier - voltage * x))
              * thickness / hbar, 0, 1)[0]
assert abs(wkb_exponent(0.0) / action - 1) < 1e-8
kT = const.k * temperature / q
energy = np.linspace(-3, 4, 14001)
supply = np.logaddexp(0, -energy / kT) - np.logaddexp(0, -(energy + voltage) / kT)
j_tunnel = (q * const.m_e * kT * q / (2 * np.pi ** 2 * hbar ** 3)
            * simpson(np.exp(-wkb_exponent(energy)) * supply, x=energy) * q)
assert 0 < j_tunnel < j_relax_1s

# Other neglected effects, with rough inputs
resistance, cell_cap = 1e4, 10e-15
series_tangent = 2 * np.pi * 1e6 * resistance * cell_cap
quadratic_ppm, breakdown = 5000.0, 4.0               # ppm/V2, MV/cm
activation, t_room = 0.3, 298.15                     # eV, K
speedup = np.exp(activation * q / const.k * (1 / t_room - 1 / temperature))
thermal_factor = speedup ** s
# faster relaxators at fixed strengths: chi(w) becomes chi(w/speedup)
assert abs(chi_debye(2 * np.pi * 1e3 / speedup)[1]
           / chi_debye(2 * np.pi * 1e3)[1] / thermal_factor - 1) < 1e-3

print(f"largest relative error of transform formula: {worst_transform:.1e}")
print(f"film thickness: {thickness*1e9:.1f} nm; voltage: {voltage:.2f} V")
print(f"field: {field*1e-8:.3f} MV/cm")
print(f"constant eps_c: {eps_c:.1f}; exponent n: {n:.2f}")
print(f"relaxation current at 1 s: {j_relax_1s*1e-4:.1e} A/cm2")
print(f"steady leakage: {j_leak*1e-4:.1e} A/cm2")
print(f"temperature: {temperature:.2f} K")
print(f"amplitude A: {A:.4f} s^(n-1)")
print(f"Gamma(1-n): {gamma(s):.4f}")
print(f"relaxation loss/storage, cot(n pi/2): {ratio:.4f}")
for f in frequencies:
    w = 2 * np.pi * f
    c = chi_formula(w, A, n)
    dc = leak_rate / w
    tangent = (-c.imag + dc) / (eps_c + c.real)
    print(f"{f:.0e} Hz: chi' {c.real:.4f}, chi'' {-c.imag:.4f}, eps' {eps_c+c.real:.3f}")
    print(f"{f:.0e} Hz: leakage loss {dc:.2e}, total loss tangent {tangent:.5f}")
print(f"spectrum limits: {tau_min:.0e} s to {tau_max:.0e} s")
print(f"storage deficit from fast limit: {storage_deficit:.4f}")
print(f"true high-frequency permittivity eps_hf: {eps_hf:.3f}")
for f, r, g in zip(frequencies, naive_ratios, slope_ratios):
    print(f"{f:.0e} Hz: loss/(eps'-eps_hf) {r:.4f}, loss/(-d eps'/d ln w) {g:.4f}")
print(f"formula tan(pi s/2)/s: {np.tan(np.pi*s/2)/s:.4f}")
for f in (1.0, 1e6):
    w = 2 * np.pi * f
    part = missing_loss(w) / -chi_formula(w, A, n).imag
    print(f"{f:.0e} Hz: missing loss from spectrum limits, relative: {part:.1e}")
print(f"fall of eps' from 1 kHz to 10 kHz: {decade_fall:.4f}")
print(f"same fall by the rule (2 ln10/pi) chi'': {decade_rule:.4f}")
print(f"leakage loss equals relaxation loss at: {w_corner/(2*np.pi):.4f} Hz")
print(f"leakage current equals relaxation current at: {t_equal:.2f} s")
print(f"write time: {t_write*1e9:.0f} ns; refresh time: {t_refresh*1e3:.0f} ms")
print(f"charge at end of write: {charge_write*100:.4f} uC/cm2")
print(f"charge absorbed until refresh: {absorbed*100:.4f} uC/cm2")
print(f"absorbed charge/charge at write: {100*absorbed/charge_write:.2f} %")
print(f"leakage charge until refresh: {j_leak*t_refresh*100:.2e} uC/cm2")
print(f"barrier: {barrier:.1f} eV; tunnelling mass: {mass_ratio:.1f} m_e")
print(f"tunnelling plus thermionic current: {j_tunnel*1e-4:.1e} A/cm2")
print(f"electrode resistance: {resistance*1e-3:.0f} kohm; cell: {cell_cap*1e15:.0f} fF")
print(f"series-resistance loss tangent at 1 MHz: {series_tangent:.1e}")
print(f"quadratic voltage coefficient: {quadratic_ppm:.0f} ppm/V2")
print(f"permittivity change by field: {quadratic_ppm*voltage**2*1e-4:.3f} %")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"field/breakdown field: {field*1e-8/breakdown:.3f}")
for n_shift in (0.88, 0.92):
    print(f"loss/storage ratio if n = {n_shift:.2f}: {1/np.tan(n_shift*np.pi/2):.4f}")
print(f"activation energy: {activation:.1f} eV; reference: {t_room:.2f} K")
print(f"relaxation speed-up from reference to 85 C: {speedup:.2f}")
print(f"resulting factor in chi' and chi'': {thermal_factor:.3f}")
print("all good")
```

Running it gives:

```
largest relative error of transform formula: 2.5e-11
film thickness: 6.0 nm; voltage: 0.50 V
field: 0.833 MV/cm
constant eps_c: 35.0; exponent n: 0.90
relaxation current at 1 s: 4.0e-08 A/cm2
steady leakage: 1.0e-08 A/cm2
temperature: 358.15 K
amplitude A: 0.5421 s^(n-1)
Gamma(1-n): 9.5135
relaxation loss/storage, cot(n pi/2): 0.1584
1e+00 Hz: chi' 4.2387, chi'' 0.6713, eps' 39.239
1e+00 Hz: leakage loss 2.16e-02, total loss tangent 0.01766
1e+03 Hz: chi' 2.1244, chi'' 0.3365, eps' 37.124
1e+03 Hz: leakage loss 2.16e-05, total loss tangent 0.00906
1e+06 Hz: chi' 1.0647, chi'' 0.1686, eps' 36.065
1e+06 Hz: leakage loss 2.16e-08, total loss tangent 0.00468
spectrum limits: 1e-12 s to 1e+05 s
storage deficit from fast limit: 0.3201
true high-frequency permittivity eps_hf: 35.320
1e+00 Hz: loss/(eps'-eps_hf) 0.1713, loss/(-d eps'/d ln w) 1.5838
1e+03 Hz: loss/(eps'-eps_hf) 0.1865, loss/(-d eps'/d ln w) 1.5838
1e+06 Hz: loss/(eps'-eps_hf) 0.2265, loss/(-d eps'/d ln w) 1.5838
formula tan(pi s/2)/s: 1.5838
1e+00 Hz: missing loss from spectrum limits, relative: 4.2e-06
1e+06 Hz: missing loss from spectrum limits, relative: 1.1e-06
fall of eps' from 1 kHz to 10 kHz: 0.4369
same fall by the rule (2 ln10/pi) chi'': 0.4396
leakage loss equals relaxation loss at: 0.0219 Hz
leakage current equals relaxation current at: 4.67 s
write time: 10 ns; refresh time: 64 ms
charge at end of write: 2.6459 uC/cm2
charge absorbed until refresh: 0.2405 uC/cm2
absorbed charge/charge at write: 9.09 %
leakage charge until refresh: 6.40e-04 uC/cm2
barrier: 1.6 eV; tunnelling mass: 0.3 m_e
tunnelling plus thermionic current: 1.2e-09 A/cm2
electrode resistance: 10 kohm; cell: 10 fF
series-resistance loss tangent at 1 MHz: 6.3e-04
quadratic voltage coefficient: 5000 ppm/V2
permittivity change by field: 0.125 %
rough breakdown field: 4.0 MV/cm
field/breakdown field: 0.208
loss/storage ratio if n = 0.88: 0.1908
loss/storage ratio if n = 0.92: 0.1263
activation energy: 0.3 eV; reference: 298.15 K
relaxation speed-up from reference to 85 C: 7.07
resulting factor in chi' and chi'': 1.216
all good
```
